# Voigt and Reuss equibiaxial moduli of fibre-textured cubic films: test program

```python
"""
Equibiaxial modulus M of a cubic film with perfect fibre texture.
Result under test: the uniform-strain (Voigt) and uniform-stress (Reuss)
averages over in-plane grain rotations agree for (001) and (111) normals,
and differ for (110) unless the crystal is elastically isotropic.
  c11,c12,c44 : cubic stiffnesses (GPa);  s11,s12,s44 : compliances (1/GPa)
  J = s11-s12-s44/2 : anisotropy;  Gamma = n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2
  Reuss: 1/M_R = s11+s12-J*Gamma
  Voigt (110): M_V = (s11-s12-J/4)/(s11*(s11-J/2)-s12^2)
Six-vectors use the orthonormal (Mandel) basis 11,22,33,23,13,12, with
shear components multiplied by sqrt(2). Film axis 3 is the film normal.
"""
import itertools
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
WEIGHT = np.array([1, 1, 1, np.sqrt(2), np.sqrt(2), np.sqrt(2)])
ROW = np.array([p[0] for p in PAIRS])
COL = np.array([p[1] for p in PAIRS])
INPLANE, OUT = [0, 1, 5], [2, 3, 4]
EQUI = np.array([1.0, 1.0, 0.0])
TEXTURES = {"001": (0, 0, 1), "110": (1, 1, 0), "111": (1, 1, 1)}


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    C = c12 * np.einsum("ij,kl->ijkl", d, d)
    C += c44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def film_axes(normal, spin=0.0):
    """Rows: film axes in cube coordinates, turned by spin about the normal."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    helper = np.array([0, 0, 1.0]) if abs(n[2]) < 0.9 else np.array([1.0, 0, 0])
    a = np.cross(n, helper)
    a /= np.linalg.norm(a)
    b = np.cross(n, a)
    return np.array([np.cos(spin) * a + np.sin(spin) * b,
                     -np.sin(spin) * a + np.cos(spin) * b, n])


def grain_stiffness(C, normal, spin=0.0):
    R = film_axes(normal, spin)
    T = C
    for _ in range(4):  # each pass rotates the first index and moves it last
        T = np.tensordot(T, R, axes=([0], [1]))
    return T[ROW[:, None], COL[:, None], ROW[None, :], COL[None, :]] \
        * np.outer(WEIGHT, WEIGHT)


def plane_stress(C6):
    """In-plane stiffness after the normal tractions are set to zero."""
    return C6[np.ix_(INPLANE, INPLANE)] - C6[np.ix_(INPLANE, OUT)] @ \
        np.linalg.solve(C6[np.ix_(OUT, OUT)], C6[np.ix_(OUT, INPLANE)])


def voigt_modulus(C6):
    return 0.5 * EQUI @ plane_stress(C6) @ EQUI


def reuss_modulus(S6):
    return 2.0 / (EQUI @ S6[np.ix_(INPLANE, INPLANE)] @ EQUI)


SPINS = 2 * np.pi * np.arange(9) / 9  # exact for angular harmonics up to 8


def averages(C, normal):
    """Voigt, Reuss, in-plane-strain-only Voigt, mean C, mean S."""
    grains = [grain_stiffness(C, normal, p) for p in SPINS]
    Cm = np.mean(grains, axis=0)
    Sm = np.mean([np.linalg.inv(g) for g in grains], axis=0)
    film = np.mean([voigt_modulus(g) for g in grains])
    return voigt_modulus(Cm), reuss_modulus(Sm), film, Cm, Sm


def compliances(c11, c12, c44):
    difference, total = 1 / (c11 - c12), 1 / (c11 + 2 * c12)
    s12 = (total - difference) / 3
    return s12 + difference, s12, 1 / c44


def closed_forms(c11, c12, c44):
    s11, s12, s44 = compliances(c11, c12, c44)
    J = s11 - s12 - s44 / 2
    reuss = {k: 1 / (s11 + s12 - J * g)
             for k, g in (("001", 0), ("110", 0.25), ("111", 1 / 3))}
    voigt110 = (s11 - s12 - J / 4) / (s11 * (s11 - J / 2) - s12**2)
    gap = (J / 4)**2 / ((s11 + s12 - J / 4) * (s11 - s12 - J / 4))
    return reuss, voigt110, gap, J


# ---- closed forms against explicit rotation averages, several crystals ----
constants = (170.0, 120.0, 75.0)
rng = np.random.default_rng(3)
crystals = [constants]
for _ in range(6):
    bulk, shear1, shear2 = rng.uniform([60, 15, 15], [250, 120, 120])
    crystals.append((bulk + 4 * shear1 / 3, bulk - 2 * shear1 / 3, shear2))
for cr in crystals:
    tensor = cubic_tensor(*cr)
    reuss, voigt110, gap, _ = closed_forms(*cr)
    for name, normal in TEXTURES.items():
        mv, mr, film, _, _ = averages(tensor, normal)
        assert np.isclose(mr, reuss[name], rtol=1e-10)
        assert np.isclose(mv, film, rtol=1e-10)
        if name == "110":
            assert np.isclose(mv, voigt110, rtol=1e-10)
            assert np.isclose(1 - mr / mv, gap, rtol=1e-6, atol=1e-12)
            assert mv > mr
        else:
            assert np.isclose(mv, mr, rtol=1e-10)
iso = cubic_tensor(170.0, 120.0, 25.0)  # c44 = (c11-c12)/2
iso_v, iso_r = averages(iso, (1, 1, 0))[:2]
assert np.isclose(iso_v, iso_r, rtol=1e-10)

# ---- cause: strain of a grain under unit equibiaxial stress, all spins ----
C = cubic_tensor(*constants)
load = np.array([1.0, 1, 0, 0, 0, 0])
spread = {}
for name, normal in TEXTURES.items():
    strains = np.array([np.linalg.solve(grain_stiffness(C, normal, p), load)
                        for p in SPINS])
    spread[name] = np.ptp(strains, axis=0).max() / strains[:, :2].mean()
assert spread["001"] < 1e-10 and spread["111"] < 1e-10 and spread["110"] > 0.1

# ---- scan of normals: no further equality away from (001) and (111) ----
scan = []
for x in np.linspace(0, 1, 31):
    for y in np.linspace(0, 1, 31):
        if y > x + 1e-12:
            continue
        n = np.array([x, y, 1.0]) / np.sqrt(x * x + y * y + 1)
        away = min(np.degrees(np.arccos(min(1.0, n[2]))),
                   np.degrees(np.arccos(min(1.0, n.sum() / np.sqrt(3)))))
        if away > 3:
            g = grain_stiffness(C, n)
            scan.append(1 - reuss_modulus(np.linalg.inv(g)) / voigt_modulus(g))
assert min(scan) > 1e-7
v311, r311, f311 = averages(C, (3, 1, 1))[:3]
assert r311 < f311 < v311

# ---- finite-element sheet: periodic grains with random in-plane spins ----
seeds = rng.random((50, 2))
grain_spins = rng.uniform(0, 2 * np.pi, 50)


def sheet_modulus(normal, N):
    i, j = (a.ravel() for a in np.meshgrid(range(N), range(N), indexing="ij"))
    centre = (np.column_stack([i, j]) + 0.5) / N
    delta = centre[:, None, :] - seeds[None, :, :]
    delta -= np.round(delta)
    label = np.argmin((delta**2).sum(axis=2), axis=1)
    Q = np.array([plane_stress(grain_stiffness(C, normal, p))
                  for p in grain_spins])[label]
    B = []
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for x, y in itertools.product(points, points):
        dx = np.array([-(1 - y), 1 - y, y, -y])
        dy = np.array([-(1 - x), -x, x, 1 - x])
        b = np.zeros((3, 8))
        b[0, 0::2], b[1, 1::2] = dx, dy
        b[2, 0::2], b[2, 1::2] = dy / np.sqrt(2), dx / np.sqrt(2)
        B.append(b)
    Ke = sum(np.matmul(b.T, np.matmul(Q, b)) for b in B) / 4
    fe = sum((Q @ EQUI) @ b for b in B) / 4
    i2, j2 = (i + 1) % N, (j + 1) % N
    nodes = np.column_stack([i * N + j, i2 * N + j, i2 * N + j2, i * N + j2])
    dof = np.empty((N * N, 8), int)
    dof[:, 0::2], dof[:, 1::2] = 2 * nodes, 2 * nodes + 1
    size = 2 * N * N
    K = coo_matrix((Ke.ravel(), (np.repeat(dof, 8, axis=1).ravel(),
                                 np.tile(dof, (1, 8)).ravel())),
                   shape=(size, size)).tocsc()
    f = np.bincount(dof.ravel(), weights=fe.ravel(), minlength=size)
    u = spsolve(K[2:, 2:], -f[2:], permc_spec="MMD_AT_PLUS_A")
    energy = np.einsum("i,eij,j->e", EQUI, Q, EQUI).mean() + f[2:] @ u / N**2
    return energy / 2


M = {k: averages(C, n) for k, n in TEXTURES.items()}
sheet = {k: sheet_modulus(TEXTURES[k], 40) for k in TEXTURES}
fine110 = sheet_modulus(TEXTURES["110"], 80)
for k in ("001", "111"):
    assert np.isclose(sheet[k], M[k][0], rtol=1e-9)
for value in (sheet["110"], fine110):
    assert M["110"][1] < value < M["110"][0]

# ---- equality is special to equibiaxial load: in-plane shear modulus ----
shear = {k: (M[k][3][5, 5] / 2, 1 / (2 * M[k][4][5, 5])) for k in M}
for k in ("001", "111"):
    assert shear[k][0] > 1.01 * shear[k][1]
S001 = np.linalg.inv(grain_stiffness(C, (0, 0, 1)))
S001_turned = np.linalg.inv(grain_stiffness(C, (0, 0, 1), np.pi / 4))
young_100, young_110 = 1 / S001[0, 0], 1 / S001_turned[0, 0]

# ---- worked film and the effects left out ----
strain = 5e-4
expansion_difference = 14e-6   # 1/K, rough, copper on silicon
softening = 3e-4               # 1/K, rough fractional loss of stiffness
nonlinearity = 10.0            # rough fractional stiffness change per strain
flow_111 = 200.0               # MPa, rough equibiaxial flow stress, (111) film
film_nm, wafer_um, wafer_modulus = 500.0, 500.0, 180.0
cooling = strain / expansion_difference


def largest_resolved_shear(stress3, normal):
    """Largest shear stress on {111}<110> slip systems."""
    s1, s2, s12 = stress3[0], stress3[1], stress3[2] / np.sqrt(2)
    R = film_axes(normal)
    sigma = R.T @ np.array([[s1, s12, 0], [s12, s2, 0], [0, 0, 0]]) @ R
    planes = [np.array(p) for p in itertools.product((1, -1), repeat=3)]
    dirs = [np.array(d) for d in itertools.product((-1, 0, 1), repeat=3)
            if np.abs(d).sum() == 2]
    return max(abs(p @ sigma @ d) / np.sqrt(6)
               for p in planes for d in dirs if p @ d == 0)


grain_stress = {k: plane_stress(grain_stiffness(C, n)) @ EQUI * strain * 1e3
                for k, n in TEXTURES.items()}
slip = {k: largest_resolved_shear(grain_stress[k], TEXTURES[k]) for k in M}
slip_limit = largest_resolved_shear(flow_111 * EQUI, (1, 1, 1))
assert np.isclose(grain_stress["110"][:2].mean(), M["110"][0] * strain * 1e3)
S110 = np.linalg.inv(grain_stiffness(C, (1, 1, 0)))
reuss_stress = M["110"][1] * strain * 1e3
reuss_strain = S110 @ load * reuss_stress / 1e3


def tilted_moduli(normal, degrees):
    """All grain normals tilted by one angle, in uniformly spread directions."""
    a, b, n = film_axes(normal)
    t = np.radians(degrees)
    Cs = [grain_stiffness(C, np.cos(t) * n + np.sin(t) *
                          (np.cos(q) * a + np.sin(q) * b), p)
          for q in SPINS for p in SPINS]
    return (voigt_modulus(np.mean(Cs, axis=0)),
            reuss_modulus(np.mean([np.linalg.inv(c) for c in Cs], axis=0)))


tilted = {k: tilted_moduli(n, 5.0) for k, n in TEXTURES.items()}
for v, r in tilted.values():
    assert v > r
relief = 4 * M["110"][0] * film_nm / (wafer_modulus * wafer_um * 1e3)

# ---- output ----
s11, s12, s44 = compliances(*constants)
_, _, gap110, J = closed_forms(*constants)
print("c11, c12, c44 = %.0f, %.0f, %.0f GPa (rough, copper)" % constants)
print("Zener ratio 2c44/(c11-c12) = %.2f"
      % (2 * constants[2] / (constants[0] - constants[1])))
print("s11, s12, s44 = %.3f, %.3f, %.3f 1/TPa"
      % (1e3 * s11, 1e3 * s12, 1e3 * s44))
print("J = %.3f 1/TPa" % (1e3 * J))
for k in M:
    print("(%s) Voigt M = %.2f GPa, Reuss M = %.2f GPa" % (k, M[k][0], M[k][1]))
print("(110) gap 1-M_R/M_V = %.2f %%" % (100 * gap110))
print("(110) ratio M_V/M_R = %.4f" % (M["110"][0] / M["110"][1]))
print("isotropic control (110): M_V = %.2f, M_R = %.2f GPa" % (iso_v, iso_r))
for k in spread:
    print("(%s) strain spread over spins / mean = %.1e" % (k, spread[k]))
print("smallest gap, normals >3 deg from 001, 111 = %.1e" % min(scan))
print("(311) Reuss M = %.2f GPa" % r311)
print("(311) M, only in-plane strain uniform = %.2f GPa" % f311)
print("(311) M, all strains uniform = %.2f GPa" % v311)
for k in ("001", "111"):
    print("(%s) sheet M, 40x40 mesh = %.2f GPa" % (k, sheet[k]))
print("(110) sheet M, 40x40 mesh = %.2f GPa" % sheet["110"])
print("(110) sheet M, 80x80 mesh = %.2f GPa" % fine110)
print("(110) sheet mesh shift = %.2f GPa" % (fine110 - sheet["110"]))
for k in ("001", "111"):
    print("(%s) in-plane shear: Voigt %.2f, Reuss %.2f GPa" % ((k,) + shear[k]))
print("Young modulus along [100] = %.1f GPa" % young_100)
print("Young modulus along [110] = %.1f GPa" % young_110)
print("film strain = %.3f %%" % (100 * strain))
print("cooling for this strain = %.0f K (rough)" % cooling)
for k in M:
    print("(%s) film stress: Voigt %.1f, Reuss %.1f MPa"
          % (k, M[k][0] * strain * 1e3, M[k][1] * strain * 1e3))
print("(110) grain, uniform strain: along [1-10] %.1f MPa" % grain_stress["110"][0])
print("(110) grain, uniform strain: along [001] %.1f MPa" % grain_stress["110"][1])
print("(110) grain, uniform stress: along [1-10] %.4f %%" % (100 * reuss_strain[0]))
print("(110) grain, uniform stress: along [001] %.4f %%" % (100 * reuss_strain[1]))
for k in tilted:
    print("(%s) 5 deg tilt: Voigt %.2f, Reuss %.2f GPa" % ((k,) + tilted[k]))
for k in slip:
    print("(%s) largest resolved shear = %.1f MPa" % (k, slip[k]))
print("rough (111) film flow stress = %.0f MPa" % flow_111)
print("resolved shear at that flow stress = %.1f MPa" % slip_limit)
print("softening over the cooling range = %.1f %% (rough)"
      % (100 * softening * cooling))
print("nonlinear stiffness change = %.1f %% (rough)"
      % (100 * nonlinearity * strain))
print("film %.0f nm, wafer %.0f um, wafer M %.0f GPa"
      % (film_nm, wafer_um, wafer_modulus))
print("strain relief by wafer = %.2f %%" % (100 * relief))
print("ALL CHECKS PASSED")
```

Running it gives:

```
c11, c12, c44 = 170, 120, 75 GPa (rough, copper)
Zener ratio 2c44/(c11-c12) = 3.00
s11, s12, s44 = 14.146, -5.854, 13.333 1/TPa
J = 13.333 1/TPa
(001) Voigt M = 120.59 GPa, Reuss M = 120.59 GPa
(110) Voigt M = 232.95 GPa, Reuss M = 201.64 GPa
(111) Voigt M = 259.86 GPa, Reuss M = 259.86 GPa
(110) gap 1-M_R/M_V = 13.44 %
(110) ratio M_V/M_R = 1.1553
isotropic control (110): M_V = 120.59, M_R = 120.59 GPa
(001) strain spread over spins / mean = 1.0e-15
(110) strain spread over spins / mean = 1.9e+00
(111) strain spread over spins / mean = 1.5e-15
smallest gap, normals >3 deg from 001, 111 = 2.1e-05
(311) Reuss M = 161.32 GPa
(311) M, only in-plane strain uniform = 164.26 GPa
(311) M, all strains uniform = 197.68 GPa
(001) sheet M, 40x40 mesh = 120.59 GPa
(111) sheet M, 40x40 mesh = 259.86 GPa
(110) sheet M, 40x40 mesh = 216.26 GPa
(110) sheet M, 80x80 mesh = 215.62 GPa
(110) sheet mesh shift = -0.63 GPa
(001) in-plane shear: Voigt 50.00, Reuss 37.50 GPa
(111) in-plane shear: Voigt 58.33, Reuss 45.00 GPa
Young modulus along [100] = 70.7 GPa
Young modulus along [110] = 133.7 GPa
film strain = 0.050 %
cooling for this strain = 36 K (rough)
(001) film stress: Voigt 60.3, Reuss 60.3 MPa
(110) film stress: Voigt 116.5, Reuss 100.8 MPa
(111) film stress: Voigt 129.9, Reuss 129.9 MPa
(110) grain, uniform strain: along [1-10] 139.8 MPa
(110) grain, uniform strain: along [001] 93.2 MPa
(110) grain, uniform stress: along [1-10] 0.0164 %
(110) grain, uniform stress: along [001] 0.0836 %
(001) 5 deg tilt: Voigt 124.94, Reuss 122.07 GPa
(110) 5 deg tilt: Voigt 232.30, Reuss 200.62 GPa
(111) 5 deg tilt: Voigt 258.34, Reuss 255.41 GPa
(001) largest resolved shear = 24.6 MPa
(110) largest resolved shear = 38.0 MPa
(111) largest resolved shear = 35.4 MPa
rough (111) film flow stress = 200 MPa
resolved shear at that flow stress = 54.4 MPa
softening over the cooling range = 1.1 % (rough)
nonlinear stiffness change = 0.5 % (rough)
film 500 nm, wafer 500 um, wafer M 180 GPa
strain relief by wafer = 0.52 %
ALL CHECKS PASSED
```
